# Torsional harmonics of vicinal bond-antibond coupling in disilane

Let each filled Si–H bond of disilane, H₃Si–SiH₃, couple to each empty Si–H antibond on the other silicon by a matrix element that depends on their dihedral angle $\theta$ as

$$F(\theta)=a+b\cos\theta+c\cos2\theta .$$

With a common gap $\Delta$ between bond and antibond, the second-order energy at torsion angle $\phi$ is

$$E_2(\phi)=-\frac{36}{\Delta}\left[a^2+\frac{b^2}{2}+\frac{c^2}{2}+bc\cos3\phi\right]. \tag{1}$$

Here $\phi=0$ is eclipsed and $\phi=60^\circ$ is staggered. The bond-antibond contribution to the barrier is therefore

$$V_3\equiv E_2(0)-E_2(60^\circ)=-\frac{72\,bc}{\Delta}. \tag{2}$$

If $c=0$ there is no barrier, however large $a$ and $b$ are. A second harmonic creates a threefold barrier through its product with the first, and staggered is favoured when $bc<0$.

The assumptions are these. Each SiH₃ group is a rigid rotor with threefold symmetry about the Si–Si axis. The bonds and antibonds are real and orthonormal, $F$ is even in $\theta$, and $\Delta>0$ does not depend on $\phi$. Number the bonds of one rotor by $i=0,1,2$ and those of the other by $j=0,1,2$, at azimuths $\alpha_i=120^\circ i$ and $\phi+\alpha_j$. The nine dihedral angles are

$$\theta_{ij}=\phi+\alpha_j-\alpha_i .$$

Consider first one bond at energy zero and one antibond at energy $\Delta$, coupled by $F$. The lower eigenvalue is

$$\epsilon=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+F^2}\simeq-\frac{F^2}{\Delta},$$

and two electrons in this level gain $2F^2/\Delta$. With three degenerate donors $i$ and three acceptors $j$, second-order theory gives the donors the effective matrix $-\sum_jF_{ij}F_{i'j}/\Delta$. Its off-diagonal elements mix the donors, but all three resulting levels are filled, so the energy needs the trace alone, which is $-\sum_{ij}F_{ij}^2/\Delta$. The pair energies therefore add. Either rotor can be the donor, and by symmetry the two directions contribute equally. Two electrons and two directions give

$$E_2(\phi)=-\frac{4}{\Delta}\sum_{i,j}F(\theta_{ij})^2 . \tag{3}$$

The differences $\alpha_j-\alpha_i$ take each of the values $0$, $120^\circ$ and $240^\circ$ three times, modulo a full turn. What matters is thus the sum of a harmonic over three equally spaced angles:

$$\sum_{s=0}^{2}\cos n(\phi+120^\circ s)=\mathrm{Re}\left[e^{in\phi}\sum_{s=0}^{2}e^{2\pi ins/3}\right].$$

If 3 divides $n$, every term of the inner sum is 1 and the result is $3\cos n\phi$. Otherwise the inner sum is a geometric series with ratio $q=e^{2\pi in/3}\neq1$, equal to $(q^3-1)/(q-1)=0$. Summing over a symmetric rotor removes every harmonic whose order is not a multiple of three.

For $c=0$ the square is

$$(a+b\cos\theta)^2=a^2+\frac{b^2}{2}+2ab\cos\theta+\frac{b^2}{2}\cos2\theta .$$

It has no third harmonic, so the nine-pair sum is $9(a^2+b^2/2)$ at every $\phi$. Restoring $c$ adds three terms:

$$2ac\cos2\theta,\qquad 2bc\cos\theta\cos2\theta=bc(\cos\theta+\cos3\theta),\qquad c^2\cos^22\theta=\frac{c^2}{2}(1+\cos4\theta).$$

The first vanishes in the sum. The second leaves $9bc\cos3\phi$ and the third leaves $9c^2/2$. Inserting these in (3) gives (1). Since $\cos3\phi$ is $+1$ when eclipsed and $-1$ when staggered, the difference is $-(36/\Delta)(2bc)$, which is (2).

The null result also survives if one rotor has lost its symmetry. Fix one bond $i$ on the unsymmetric rotor and give it its own $a_i$, $b_i$ and gap. The sum of $F^2$ over the three equivalent partners on the other rotor is $3(a_i^2+b_i^2/2)$, independent of $\phi$. This holds for $i$ as donor and as acceptor. If neither rotor has three equivalent bonds, the harmonics $\cos\phi$ and $\cos2\phi$ generally survive, and $a+b\cos\theta$ alone can then produce a torsional potential.

For two symmetric rotors the null result reaches beyond second order. Form the rotor combinations

$$|m\rangle=\frac{1}{\sqrt3}\sum_je^{im\alpha_j}|j\rangle,\qquad m=0,\pm1,$$

on each side. A Fourier component $e^{in\theta}$ of a coupling has the matrix element

$$\frac{e^{in\phi}}{3}\sum_ie^{-i(m+n)\alpha_i}\sum_je^{i(m'+n)\alpha_j}$$

between $m$ on the first rotor and $m'$ on the second. Each sum is 3 if its bracket is a multiple of three and zero otherwise, so $m=m'$ and the value is $3e^{in\phi}$ for $n\equiv-m$ modulo 3. Writing each cosine as half the sum of two exponentials gives

$$K_0=3a,\qquad K_{1}=\frac32\left(b\,e^{-i\phi}+c\,e^{2i\phi}\right),\qquad K_{-1}=K_1^* . \tag{4}$$

The second harmonic enters the same channel as the first because $-2$ and $1$ are equivalent under a threefold rotation. The squared modulus is

$$|K_1|^2=\frac94\left(b^2+c^2+2bc\cos3\phi\right),$$

so the threefold term is an interference between two phases that turn relative to each other by $3\phi$.

Now let all couplings between the rotors, including bond-bond and antibond-antibond ones, have the form constant plus $\cos\theta$. Let the couplings within each rotor be threefold symmetric and independent of $\phi$. The latter are then diagonal in $m$ and carry no phase. Every coupling between the rotors in the $m=1$ channel carries the same factor $e^{-i\phi}$. Multiplying all $m=1$ orbitals of the second rotor by $e^{i\phi}$ removes it, and the opposite phase serves for $m=-1$. The Hamiltonian matrix no longer contains $\phi$, so none of its eigenvalues does. Within this one-electron model the barrier vanishes to all orders. As a test, a twelve-orbital model with strong random couplings of all these types was diagonalized over the range from eclipsed to staggered. Its energy varied by $1.4\times10^{-14}$, which is rounding error, and by 2.391 in the same arbitrary units when second harmonics were added.

The channels also give the first correction to (2). With vicinal bond-antibond couplings alone, each $m$ is a two-level problem, and

$$E=4\sum_m\left[\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+|K_m|^2}\right]
=4\sum_m\left[-\frac{|K_m|^2}{\Delta}+\frac{|K_m|^4}{\Delta^3}-\cdots\right].$$

Let $x_e$ and $x_s$ be $|K_1|^2$ in the eclipsed and staggered forms. The quartic term changes the barrier from a multiple of $x_e-x_s$ to the same multiple of $(x_e-x_s)[1-(x_e+x_s)/\Delta^2]$. Since $\cos3\phi$ cancels in $x_e+x_s$, the relative reduction is

$$\frac{x_e+x_s}{\Delta^2}=\frac{9(b^2+c^2)}{2\Delta^2}. \tag{5}$$

For $a=0.3$, $b=-0.5$, $c=0.1$ and $\Delta=10$ this is 1.17%. Diagonalization gives a deviation of 1.15% relative to (2), and 0.29% when all couplings are halved, as a quadratic dependence requires.

The first two harmonics have a simple origin. An sp hybrid on silicon consists of s and axial p parts, which do not depend on azimuth, and a p part perpendicular to the axis, pointing at the azimuth of its bond. A two-centre integral between an axial part on one silicon and a perpendicular part on the other vanishes by symmetry. Between two perpendicular parts it is proportional to the cosine of the angle between them. The result has the form $a+b\cos\theta$. The same is true for a hydrogen 1s orbital and a hybrid on the remote silicon: their distance is fixed, and the perpendicular p orbital is sampled through its component towards the hydrogen, proportional to $\cos\theta$.

Two hydrogens on opposite rotors behave differently, because their distance changes. If $\rho$ is the distance of a hydrogen from the axis and $L$ the axial separation of the two hydrogen planes, then

$$d^2=L^2+2\rho^2(1-\cos\theta).$$

Write a two-centre s–s integral as $g(d^2)$ and expand about $u_0=L^2+2\rho^2$:

$$g(d^2)\simeq g(u_0)-2\rho^2g'(u_0)\cos\theta+2\rho^4g''(u_0)\cos^2\theta .$$

Because $\cos^2\theta=(1+\cos2\theta)/2$, a second harmonic $\rho^4g''(u_0)$ appears. For an overlap that decays with distance and is convex in $d^2$, both harmonics are positive to this order. Without the expansion, the hydrogen–hydrogen overlap of disilane in the STO-3G basis has first and second harmonics of 0.0038 and 0.0012. Orthogonalization and the field of the other atoms can add further harmonics to the couplings of the actual molecule.

A general even coupling is $F=\sum_kf_k\cos k\theta$, with $f_0=a$, $f_1=b$ and $f_2=c$. In $F^2$, the product of orders $k$ and $l$ contributes to $\cos3\theta$ if $k+l=3$ or $|k-l|=3$. The pair (1,2) gives $f_1f_2$. The pair (0,3) gives $2f_0f_3$, since no factor one half arises when one member is constant. Each pair $(k,k+3)$ with $k\ge1$ gives $f_kf_{k+3}$. Harmonics of $F^2$ of order 9, 15 and so on also survive the sum and differ between eclipsed and staggered, but they are negligible for the disilane couplings below. Without them the barrier is

$$V_3=-\frac{72}{\Delta}\left[f_1f_2+2f_0f_3+\sum_{k\ge1}f_kf_{k+3}\right]. \tag{6}$$

A second harmonic is therefore one source of the threefold term, and its weight has to be compared with the others.

For numbers, take disilane with a rigid tetrahedral geometry, an Si–Si length of 0.235 nm and an Si–H length of 0.148 nm. The Fock matrix of a restricted Hartree–Fock (RHF) calculation in the minimal STO-3G basis was transformed to orthonormal valence orbitals after removal of the cores. From sp³ hybrids and hydrogen orbitals, one bond and one antibond were formed for each Si–H pair, with no Fock coupling between the two. Five torsion angles sample $F$ every 15°, and the harmonics are

$$a=60.7\ \text{meV},\quad b=-618.2\ \text{meV},\quad c=17.95\ \text{meV},\quad \Delta=27.876\ \text{eV}.$$

The gap is a difference of mean-field orbital energies in a minimal basis, not an excitation energy of the molecule.

Keep $a$ and $b$ first. The coupling is then 679 meV in magnitude for an anti pair ($\theta=180^\circ$) and 558 meV for a syn pair ($\theta=0$). This suggests a preference for staggered, which contains anti pairs. But each conformer has other pairs as well. With $F(60^\circ)=-248.4$ meV and $F(120^\circ)=369.8$ meV, the sums over three distinct dihedrals are

$$\begin{aligned}
\text{staggered:}\quad &678.9^2+2(248.4)^2\simeq5.84\times10^5\ \text{meV}^2,\\
\text{eclipsed:}\quad &557.5^2+2(369.8)^2\simeq5.84\times10^5\ \text{meV}^2 .
\end{aligned}$$

They agree, as they must: both equal $3a^2+3b^2/2$. A stronger anti coupling is not by itself evidence of a torsional preference.

The second harmonic breaks the balance:

$$V_3=-\frac{72(-618.2)(17.95)}{27876}\ \text{meV}=28.7\ \text{meV}=2.77\ \text{kJ/mol}.$$

Although $c$ is 3% of $b$ in magnitude, it produces the barrier because it enters multiplied by the large $b$. The part of $c$ from hydrogen–hydrogen elements is 17.98 meV. The hybrid–hybrid and hybrid–hydrogen parts are $-2.65$ and $+2.62$ meV and nearly cancel. In this orbital basis, the second harmonic thus comes almost entirely from the elements between the hydrogens, in line with the distance argument.

The remaining terms of (6) are small here. The third harmonic, 2.90 meV, contributes $-0.91$ meV through its product with $a$, and the pairs $(k,k+3)$ contribute $+0.72$ meV. The total is 28.5 meV. The same number follows from the full couplings without any harmonic analysis. They are 694.4 and $-260.5$ meV at 180° and 60°, and $-536.2$ and 363.5 meV at 0° and 120°. Each distinct dihedral occurs three times, so the factor 4 in (3) becomes 12:

$$\frac{12}{27876}\left[694.4^2+2(260.5)^2-536.2^2-2(363.5)^2\right]\text{meV}\simeq28.5\ \text{meV}.$$

The gap varies by 4.2 meV over the torsion, which moves the barrier by 0.03 meV. Equation (5) predicts a reduction of 0.2% from higher orders of the vicinal couplings, and diagonalization indeed lowers the barrier from 28.51 to 28.45 meV. Couplings left out of the model matter more. When all valence couplings are included, among them those within a rotor and those to the Si–Si bond, the torsional variation of the orbital-energy lowering is 24.2 meV.

None of these is the total barrier. A sum of orbital energies counts electron repulsion differently from the total energy, and the energy of the undelocalized bonds may itself depend on $\phi$. The division between the two parts depends strongly on how the bond orbitals are defined. Orthogonalizing all STO-3G functions together, without first removing the cores, changes the 28.5 meV to about 24 meV. Bond orbitals built from intrinsic atomic orbitals give about 7 meV in STO-3G, 85 meV in 6-31G(d) and 95 meV in triple-zeta bases. The values of $a$, $b$, $c$ and $V_3$ above therefore belong to one construction and are not converged properties of the molecule. For the same rigid geometry the total barrier is 21.3 meV in RHF/STO-3G, 45.2 meV in RHF/6-31G(d), and 48.8 meV in second-order Møller–Plesset theory (MP2) with the latter basis and frozen cores. The change of basis thus moves the RHF total by about 24 meV, which is comparable with the whole bond-antibond term. The 6-31G(d) totals are not fully converged either: in cc-pVTZ they become about 48 meV (RHF) and 49 meV (MP2). That 28.7 meV has the same sign and order of magnitude as these totals does not show that delocalization alone sets the barrier.

Disilane is used as a silicon source in vapour deposition, where the molecule is neither rigid nor cold. Its measured barrier is roughly 50 meV, so the larger-basis totals are of the right size; the term (2), which depends on the choice of bond orbitals, cannot be compared with it directly. Letting the Si–Si length relax in RHF/6-31G(d), with all else fixed, makes the bond about 0.0011 nm longer in the eclipsed than in the staggered form and lowers the barrier from 45.2 to about 43.5 meV, or 4.2 kJ/mol. These values come from a parabola through three lengths; a cubic fit raises the barrier by about 0.2 meV, and relaxing the H–Si–Si angles as well lowers it by nearly 3 meV more. At 750 K, a rough growth temperature, $kT$ is 64.6 meV and exceeds this barrier. The classical average of $\cos3\phi$ in the potential $\frac12V_3(1+\cos3\phi)$ is then $-0.17$, against $-0.39$ at 300 K, $-1$ for a molecule fixed in the staggered form and 0 for free rotation. At growth temperature the torsional preference of the free molecule is therefore weak. Near a surface the symmetry and the couplings can both change, and these figures do not cover that case.

Quantum motion does not alter this picture at such temperatures. For relative rotation the kinetic energy operator is $-B\,d^2/d\phi^2$, with $B=0.710$ meV. Near a minimum, with displacement $x$, the potential is $\frac12V_3(1-\cos3x)\simeq\frac94V_3x^2$. An oscillator with kinetic energy $-B\,d^2/dx^2$ and potential $\kappa x^2$ has the quantum $2\sqrt{B\kappa}$, here

$$3\sqrt{BV_3}=3\sqrt{0.710\times43.5}\ \text{meV}\simeq16.7\ \text{meV}.$$

Diagonalization in the full cosine potential gives 14.9 meV, lower because the cosine rises less steeply than the parabola. The zero-point energy is 7.9 meV, and tunnelling between the three equivalent wells splits the ground level by a few μeV. For integer angular momentum of the relative rotation and a barrier of 43.5 meV the splitting is 3.4 μeV; it falls to about 1.7 μeV for a barrier of 51 meV. The half-integer values that occur for odd angular momentum about the axis widen the band by a further third. Both are small beside $kT$ at 750 K, so the classical average is adequate there. The numerical output below lists the values of the main calculation.

## Values computed for the example and the checks

```
INPUT: rigid disilane, tetrahedral angles
Si-Si length 0.235 nm; Si-H length 0.148 nm
MODEL CHECKS (arbitrary energy units)
strong model, harmonics 0,1: energy range 1.4e-14
strong model, with harmonic 2: energy range 2.391
formula error, full coupling: 1.15 %
formula error, half coupling: 0.29 %
COUPLINGS, RHF/STO-3G bond orbitals
F(  0 deg) =   -536.15 meV
F( 60 deg) =   -260.47 meV
F( 90 deg) =     43.20 meV
F(120 deg) =    363.50 meV
F(180 deg) =    694.40 meV
harmonic a (f0) =    60.710 meV
harmonic b (f1) =  -618.239 meV
harmonic c (f2) =    17.952 meV
harmonic f3     =     2.900 meV
harmonic f4     =     0.452 meV
part of c from hyb-hyb =   -2.650 meV
part of c from hyb-H   =    2.623 meV
part of c from H-H     =   17.979 meV
raw H-H overlap, harmonic 1: 0.003762
raw H-H overlap, harmonic 2: 0.001152
mean gap Delta = 27.876 eV
range of Delta over torsion = 4.16 meV
BOND-ANTIBOND BARRIER, eclipsed minus staggered
harmonics 0,1 only: 9.4e-14 meV (size)
-72bc/Delta: 28.67 meV = 2.766 kJ/mol
term from a*f3: -0.91 meV
terms from f_k*f_(k+3), k>=1: 0.72 meV
all harmonics, mean Delta: 28.48 meV
all harmonics, Delta(phi): 28.51 meV
vicinal couplings, all orders: 28.45 meV
all valence couplings, all orders: 24.24 meV
TOTAL BARRIER, eclipsed minus staggered
RHF/STO-3G, rigid: 21.27 meV
its cos(3phi), cos(6phi) amplitudes: 10.63, 0.030 meV
RHF/6-31G(d), rigid: 45.24 meV
MP2/6-31G(d), rigid, frozen core: 48.81 meV
RHF/6-31G(d), Si-Si relaxed: 43.52 meV = 4.199 kJ/mol
relaxed Si-Si, eclipsed: 0.23677 nm
relaxed Si-Si, staggered: 0.23569 nm
TORSIONAL MOTION, relaxed RHF/6-31G(d) barrier
rotational constant: 0.7101 meV
zero-point energy: 7.91 meV
first torsional quantum: 14.86 meV
ground tunnelling splitting: 3.4392 micro-eV
300 K: kT 25.85 meV, barrier/kT 1.684, classical <cos 3phi> -0.388
750 K: kT 64.63 meV, barrier/kT 0.673, classical <cos 3phi> -0.166
```
